# Harmonic balance for a nonlinear plasma sheath near series resonance: test program

```python
"""Harmonic balance for a nonlinear plasma sheath in series with L and R.

Result under test: for
    W^2 x'' + W G x' + x^2/2 = 1/2 + a cos(theta),   x = sum_k c_k exp(i k theta),
the harmonics obey c_k ~ (12 W^2 k - 2.4 i W G) exp(-i k alpha - k sigma), where
alpha - i sigma is the nearest complex-time singularity.  The rms truncation error
follows the first omitted harmonic; the error of c_1 decays at twice that rate.
x: sheath width / rest width, theta: drive phase, W: drive / series-resonance
frequency, G: collision rate / resonance frequency, a: rf / (2 dc) voltage,
H: highest retained harmonic.  Newton and fixed-point convergence are tested too.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import toeplitz, lu_factor, lu_solve

mp.mp.dps = 110

# Model parameters in SI units
density, bulk_length, area = 1.0e16, 0.05, 0.01
collision_rate, V_dc, V_rf = 1.0e8, 200.0, 24.0
e, m_e, eps0 = const.e, const.m_e, const.epsilon_0
omega_p = np.sqrt(density * e**2 / (m_e * eps0))
rest_width = np.sqrt(2 * eps0 * V_dc / (e * density))
omega_0 = omega_p * np.sqrt(rest_width / bulk_length)
inductance = m_e * bulk_length / (e**2 * density * area)
resistance = collision_rate * inductance
G = collision_rate / omega_0
a = V_rf / (2 * V_dc)


def resize(c, H):
    """Cut or zero-pad a centred array of harmonics."""
    old = (len(c) - 1) // 2
    out = np.zeros(2 * H + 1, complex)
    n = min(old, H)
    out[H - n:H + n + 1] = c[old - n:old + n + 1]
    return out


def linear_part(W, H):
    k = np.arange(-H, H + 1)
    return -(W * k)**2 + 1j * W * G * k


def convolution_matrix(c):
    H = (len(c) - 1) // 2
    zeros = np.zeros(H, complex)
    return toeplitz(np.r_[c[H:], zeros], np.r_[c[H::-1], zeros])


def jacobian(c, W):
    H = (len(c) - 1) // 2
    return np.diag(linear_part(W, H)) + convolution_matrix(c)


def newton_step(c, W, drive):
    H = (len(c) - 1) // 2
    force = np.zeros(2 * H + 1, complex)
    force[H] = 0.5
    force[H - 1] = force[H + 1] = drive / 2
    residual = linear_part(W, H) * c + 0.5 * np.convolve(c, c, mode="same") - force
    step = -np.linalg.solve(jacobian(c, W), residual)
    return 0.5 * (step + np.conj(step[::-1]))


def solve_balance(W, H, guess, drive=a):
    c = resize(guess, H)
    for _ in range(50):
        step = newton_step(c, W, drive)
        c = c + step
        if np.linalg.norm(step) < 1e-13:
            return c
    raise RuntimeError("Newton iteration did not converge")


def refine(c, W):
    """High-precision residuals with double-precision corrections."""
    H = (len(c) - 1) // 2
    factors = lu_factor(jacobian(c, W))
    full = [mp.mpc(complex(v)) for v in c]
    Wm, Gm, am = mp.mpf(float(W)), mp.mpf(float(G)), mp.mpf(float(a))
    for _ in range(25):
        res = []
        for k in range(H + 1):
            tail = full[k:]
            value = mp.fdot(tail, tail[::-1]) / 2
            value += mp.mpc(-(Wm * k)**2, Wm * Gm * k) * full[H + k]
            if k == 0:
                value -= mp.mpf(1) / 2
            if k == 1:
                value -= am / 2
            res.append(value)
        scale = max(abs(v) for v in res)
        if scale < mp.mpf(10)**(-100):
            return full
        half = np.array([complex(v / scale) for v in res])
        rhs = np.r_[np.conj(half[:0:-1]), half]
        step = -lu_solve(factors, rhs)
        step = 0.5 * (step + np.conj(step[::-1]))
        full = [v + scale * mp.mpc(complex(d)) for v, d in zip(full, step)]
    raise RuntimeError("refinement did not converge")


def singularity(full, W, k):
    """Return sigma, alpha and the normalised pole strength from harmonics k, k+1."""
    H = (len(full) - 1) // 2

    def reduced(j):
        return full[H + j] / mp.mpc(12 * W**2 * j, -2.4 * W * G)
    ratio = reduced(k + 1) / reduced(k)
    return float(-mp.log(abs(ratio))), float(-mp.arg(ratio)), complex(reduced(k) / ratio**k)


def predicted_error(W, sigma, H):
    k = H + 1
    return np.sqrt(2) * abs(12 * W**2 * k - 2.4j * W * G) * np.exp(-k * sigma)


def power_density(c, W):
    H = (len(c) - 1) // 2
    return V_rf * e * density * rest_width * W * omega_0 * (-c[H + 1].imag)


def waveform(c, theta):
    H = (len(c) - 1) // 2
    return (np.exp(1j * np.outer(theta, np.arange(-H, H + 1))) @ c).real


# Frequency scan by continuation from above the resonance
H_scan = 12
W_grid = np.linspace(1.4, 0.6, 81)
guess = np.zeros(2 * H_scan + 1, complex)
guess[H_scan] = 1.0
scan = []
for W in W_grid:
    guess = solve_balance(W, H_scan, guess)
    scan.append(guess)
powers = np.array([power_density(c, W) for c, W in zip(scan, W_grid)])
peak = int(np.argmax(powers))
assert 0 < peak < len(W_grid) - 1
W = float(W_grid[peak])
c_peak = scan[peak]
omega = W * omega_0
phase_grid = np.linspace(0, 2 * np.pi, 2000, endpoint=False)
x_wave = waveform(c_peak, phase_grid)
assert x_wave.min() > 0

# Independent time integration with the SI circuit coefficients
Q_rest = e * density * area * rest_width
elastance = 1 / (2 * e * density * eps0 * area**2)


def circuit(theta, y):
    voltage = V_dc + V_rf * np.cos(theta) - elastance * (Q_rest * y[0])**2
    voltage = voltage - resistance * omega * Q_rest * y[1]
    return np.array([y[1], voltage / (inductance * Q_rest * omega**2)])


theta_end = 2 * np.pi * 120
sample_phase = 2 * np.pi * np.arange(64) / 64
run = solve_ivp(circuit, (0, theta_end + 2 * np.pi), [1.0, 0.0], method="DOP853",
                t_eval=theta_end + sample_phase, rtol=1e-11, atol=1e-12)
assert run.success
time_difference = np.max(np.abs(run.y[0] - waveform(c_peak, sample_phase)))
assert time_difference < 1e-7
joule = resistance * np.mean((Q_rest * omega * run.y[1])**2) / area
assert abs(joule / powers[peak] - 1) < 1e-6

# Complex-time singularity: harmonics against direct blow-up of the circuit
H_ref = 30
reference = refine(solve_balance(W, H_ref, c_peak), W)
sigma, alpha, strength = singularity(reference, W, 20)
assert abs(strength - 1) < 1e-3
start = run.y[:, 0]
to_alpha = solve_ivp(circuit, (0, alpha % (2 * np.pi)), start, method="DOP853",
                     rtol=1e-11, atol=1e-12)


def downward(eta, y):
    return -1j * circuit(alpha - 1j * eta, y)


def large(eta, y):
    return abs(y[0]) - 1e6


large.terminal = True
blow = solve_ivp(downward, (0, 2 * sigma), to_alpha.y[:, -1].astype(complex),
                 method="DOP853", rtol=1e-11, atol=1e-12, events=large)
assert len(blow.t_events[0]) == 1
sigma_direct = blow.t_events[0][0] + np.sqrt(12 * W**2 / 1e6)
assert abs(sigma_direct - sigma) < 1e-5
sigma_closed = np.log(12 * W**2 / abs(c_peak[H_scan + 1]))
assert abs(sigma_closed - sigma) < 0.1

# Truncation errors in high precision
truncation = []
for H in (1, 2, 3, 4, 6, 8, 12, 18):
    c_double = solve_balance(W, H, c_peak)
    trunc = refine(c_double, W)
    total = mp.mpf(0)
    for k in range(-H_ref, H_ref + 1):
        value = trunc[H + k] if abs(k) <= H else mp.mpf(0)
        total += abs(reference[H_ref + k] - value)**2
    wave_error = mp.sqrt(total)
    first_error = abs(trunc[H + 1] - reference[H_ref + 1])
    power_error = abs(mp.im(trunc[H + 1]) / mp.im(reference[H_ref + 1]) - 1)
    estimate = predicted_error(W, sigma, H)
    if H >= 4:
        assert abs(float(wave_error / estimate) - 1) < 0.05
    k = np.arange(-H, H + 1)
    dissipated = W * G * np.sum(k**2 * np.abs(c_double)**2)
    supplied = -a * c_double[H + 1].imag
    assert abs(dissipated - supplied) < 1e-12
    truncation.append((H, wave_error, estimate, first_error, power_error))
rows = truncation[-3:]
system = np.array([[1.0, np.log(r[0]), -r[0]] for r in rows])
fit = np.linalg.solve(system, [float(mp.log(r[3])) for r in rows])
first_rate, first_exponent = fit[2], fit[1]
assert abs(first_rate / (2 * sigma) - 1) < 0.05

# Jacobian: sensitivity to drive amplitude against finite differences
h = 1e-5
difference = (solve_balance(W, H_scan, c_peak, a + h)
              - solve_balance(W, H_scan, c_peak, a - h)) / (2 * h)
unit_drive = np.zeros(2 * H_scan + 1, complex)
unit_drive[H_scan - 1] = unit_drive[H_scan + 1] = 0.5
sensitivity = np.linalg.solve(jacobian(c_peak, W), unit_drive)
assert np.linalg.norm(difference - sensitivity) < 1e-4 * np.linalg.norm(sensitivity)

# Newton error bound, starting from the neighbouring frequency
iterate = scan[peak - 1].copy()
newton_errors = [np.linalg.norm(iterate - c_peak)]
for _ in range(5):
    error = iterate - c_peak
    s_now = np.linalg.svd(jacobian(iterate, W), compute_uv=False)[-1]
    bound = np.sum(np.abs(error)) * np.linalg.norm(error) / (2 * s_now)
    iterate = iterate + newton_step(iterate, W, a)
    newton_errors.append(np.linalg.norm(iterate - c_peak))
    assert newton_errors[-1] <= bound * (1 + 1e-8) + 1e-13
assert newton_errors[-1] < 1e-12


def fixed_point_test(c, W):
    """Spectral radius and actual local behaviour of iteration about x = 1."""
    H = (len(c) - 1) // 2
    solution = c.copy()
    solution[H] -= 1
    denominator = linear_part(W, H) + 1
    radius = np.max(np.abs(np.linalg.eigvals(
        -convolution_matrix(solution) / denominator[:, None])))
    force = np.zeros(2 * H + 1, complex)
    force[H - 1] = force[H + 1] = a / 2
    z = solution.copy()
    z[H] += 1e-6
    z[H + 1] += 1e-6 * (1 + 0.5j)
    z[H - 1] += 1e-6 * (1 - 0.5j)
    for _ in range(3000):
        z = (force - 0.5 * np.convolve(z, z, mode="same")) / denominator
        if np.linalg.norm(z) > 10:
            break
    converged = np.linalg.norm(z - solution) < 1e-10
    assert converged == (radius < 1)
    return radius, converged


# Convergence measures across the resonance
table = []
wanted = [int(np.argmin(abs(W_grid - w))) for w in (0.7, 0.8, 0.9, 1.05, 1.2, 1.4)]
for index in sorted(set(wanted + [peak]), reverse=True):
    w, c = float(W_grid[index]), scan[index]
    assert waveform(c, phase_grid).min() > 0
    local_sigma = singularity(refine(solve_balance(w, 16, c), w), w, 10)[0]
    needed = next(H for H in range(1, 13)
                  if np.linalg.norm(resize(solve_balance(w, H, c), H_scan) - c) < 1e-10)
    forecast = next(H for H in range(1, 40) if predicted_error(w, local_sigma, H) < 1e-10)
    assert abs(needed - forecast) <= 1
    s_min = np.linalg.svd(jacobian(c, w), compute_uv=False)[-1]
    radius, converged = fixed_point_test(c, w)
    table.append((w, local_sigma, needed, forecast, s_min, radius, converged, powers[index]))

linear_c1 = (a / 2) / (1 - W**2 + 1j * W * G)
linear_power = V_rf * e * density * rest_width * omega * (-linear_c1.imag)
print(f"Density {density:.1e} m^-3; bulk length {bulk_length*100:.1f} cm; area {area*1e4:.0f} cm^2")
print(f"Collision rate {collision_rate:.2e} s^-1; dc {V_dc:.0f} V; rf amplitude {V_rf:.0f} V")
print(f"Rest sheath width: {rest_width*1e3:.4f} mm")
print(f"Plasma angular frequency: {omega_p:.4e} rad/s")
print(f"Inductance: {inductance*1e9:.4f} nH; resistance: {resistance:.4f} ohm")
print(f"Small-signal series resonance: {omega_0/(2*np.pi)/1e6:.3f} MHz")
print(f"Dimensionless damping G: {G:.5f}; drive a: {a:.5f}")
print(f"Power maximum on scan grid: W = {W:.3f}, {omega/(2*np.pi)/1e6:.3f} MHz")
print(f"Neglected bulk displacement ratio (omega/omega_p)^2: {(omega/omega_p)**2:.4f}")
print(f"x at power maximum: mean {c_peak[H_scan].real:.5f}, "
      f"min {x_wave.min():.5f}, max {x_wave.max():.5f}")
print(f"Minimum sheath voltage: {V_dc*x_wave.min()**2:.3f} V")
print("Moduli of c_1, c_2, c_3: " + ", ".join(f"{abs(c_peak[H_scan+k]):.6f}" for k in (1, 2, 3)))
print(f"Absorbed power: {powers[peak]/1e4:.5f} W/cm^2; total {powers[peak]*area:.3f} W")
print(f"Linear-circuit power at same frequency: {linear_power/1e4:.5f} W/cm^2")
print(f"Largest x difference from time integration: {time_difference:.1e}")
print(f"Singularity from harmonics: sigma {sigma:.7f}, alpha {alpha:.7f} rad")
print(f"Sigma from complex-time blow-up: {sigma_direct:.7f}")
print(f"Sigma from resonant closed form: {sigma_closed:.5f}")
print(f"Amplitude factor per harmonic exp(-sigma): {np.exp(-sigma):.5f}")
print(f"Pole strength divided by prediction, minus one: {abs(strength-1):.1e}")
print("H | rms x error | predicted | c_1 error | relative power error")
for H, wave, estimate, first, power in truncation:
    print(f"{H:2d} | {mp.nstr(wave, 4)} | {estimate:.3e} | {mp.nstr(first, 4)} | {mp.nstr(power, 4)}")
print(f"c_1 error: fitted rate {first_rate:.4f}, 2 sigma {2*sigma:.4f}, "
      f"effective power of H {first_exponent:.2f}")
print("Newton errors: " + ", ".join(f"{v:.2e}" for v in newton_errors))
print("W | MHz | sigma | H for 1e-10 (forecast) | s_min | fixed-point radius | W/cm^2")
for w, sig, needed, forecast, s_min, radius, converged, power in table:
    label = "converges" if converged else "fails"
    print(f"{w:.2f} | {w*omega_0/(2*np.pi)/1e6:.2f} | {sig:.4f} | {needed} ({forecast}) | "
          f"{s_min:.4f} | {radius:.4f} {label} | {power/1e4:.5f}")
print("finished without a failed check")
```

Printed output:

```
Density 1.0e+16 m^-3; bulk length 5.0 cm; area 100 cm^2
Collision rate 1.00e+08 s^-1; dc 200 V; rf amplitude 24 V
Rest sheath width: 1.4868 mm
Plasma angular frequency: 5.6415e+09 rad/s
Inductance: 17.7435 nH; resistance: 1.7743 ohm
Small-signal series resonance: 154.829 MHz
Dimensionless damping G: 0.10279; drive a: 0.06000
Power maximum on scan grid: W = 0.960, 148.635 MHz
Neglected bulk displacement ratio (omega/omega_p)^2: 0.0274
x at power maximum: mean 0.90493, min 0.33514, max 1.53969
Minimum sheath voltage: 22.464 V
Moduli of c_1, c_2, c_3: 0.300470, 0.016260, 0.000662
Absorbed power: 1.60425 W/cm^2; total 160.425 W
Linear-circuit power at same frequency: 0.99507 W/cm^2
Largest x difference from time integration: 9.0e-12
Singularity from harmonics: sigma 3.6076117, alpha 1.5354692 rad
Sigma from complex-time blow-up: 3.6076117
Sigma from resonant closed form: 3.60567
Amplitude factor per harmonic exp(-sigma): 0.02712
Pole strength divided by prediction, minus one: 1.8e-08
H | rms x error | predicted | c_1 error | relative power error
 1 | 0.07067 | 2.300e-02 | 0.04724 | 0.01443
 2 | 0.001087 | 9.356e-04 | 0.0003814 | 0.0001292
 3 | 3.393e-5 | 3.383e-05 | 1.298e-6 | 5.271e-7
 4 | 1.147e-6 | 1.147e-06 | 3.046e-9 | 1.341e-9
 6 | 1.181e-9 | 1.180e-09 | 9.243e-15 | 4.408e-15
 8 | 1.116e-12 | 1.116e-12 | 1.792e-20 | 8.888e-21
12 | 8.718e-19 | 8.714e-19 | 3.357e-32 | 1.733e-32
18 | 5.065e-28 | 5.063e-28 | 3.581e-50 | 1.898e-50
c_1 error: fitted rate 7.1894, 2 sigma 7.2152, effective power of H 4.33
Newton errors: 6.73e-02, 1.46e-02, 5.74e-04, 5.25e-07, 6.73e-13, 6.13e-16
W | MHz | sigma | H for 1e-10 (forecast) | s_min | fixed-point radius | W/cm^2
0.70 | 108.38 | 4.4272 | 6 (6) | 0.5019 | 0.0826 converges | 0.03200
0.80 | 123.86 | 4.4471 | 6 (6) | 0.3476 | 0.1681 converges | 0.08271
0.90 | 139.35 | 4.1135 | 6 (6) | 0.1503 | 0.4475 converges | 0.36785
0.96 | 148.64 | 3.6076 | 7 (7) | 0.0450 | 0.9765 converges | 1.60425
1.05 | 162.57 | 4.3305 | 6 (6) | 0.1621 | 0.5593 converges | 0.66298
1.20 | 185.79 | 5.6264 | 4 (4) | 0.4603 | 0.1271 converges | 0.11642
1.40 | 216.76 | 6.7056 | 4 (4) | 0.9712 | 0.0425 converges | 0.03561
finished without a failed check
```
